# Exchange shift of the conduction-band minimum in a multivalley electron gas: verification in Python

```python
"""Exchange shift of the conduction-band minimum in a multivalley electron gas.

Result under test (Hartree atomic units):
    shift = -2 kF/(pi eps) = -(2/eps) (3 n/(pi nu))**(1/3)
n: total electron density, nu: number of equally filled isotropic valleys,
eps: dielectric constant of the host, kF: Fermi wave number of one valley.
Two spins, zero temperature, unscreened exchange inside each valley only.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, simpson, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
HARTREE_MEV = 1000 * sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
BOHR_CM = BOHR_NM * 1e-7
KELVIN = sc.k / sc.physical_constants["Hartree energy"][0]


def fermi_k(n, nu):
    return (3 * pi**2 * n / nu) ** (1 / 3)


def bottom_shift(n, nu, eps=1.0):
    return -(2 / eps) * (3 * n / (pi * nu)) ** (1 / 3)


def shape(x):
    """Exchange self-energy at k = x kF divided by its value at k = 0."""
    if x == 1:
        return 0.5
    return 0.5 + (1 - x*x) / (4*x) * np.log(abs((1 + x) / (1 - x)))


def radial(f, scale):
    """Integral of f from 0 to infinity, with the variable scaled."""
    return quad(lambda t: scale * f(scale * t), 0, np.inf)[0]


# ---- Explicit sums over the plane-wave states of a periodic box ----
M = 70
axis = np.arange(-M, M + 1) ** 2
squares = (axis[:, None, None] + axis[None, :, None] + axis[None, None, :])
degeneracy = np.bincount(squares.ravel())[:M*M + 1]
level = np.arange(M*M + 1)
del squares


def box_shift(n, nu, length):
    """Fill levels in order of energy, then sum exchange on the k=0 state."""
    capacity = 2 * nu * degeneracy
    electrons = n * length**3
    assert capacity.sum() > electrons
    before = np.cumsum(capacity) - capacity
    filling = np.clip((electrons - before) / np.maximum(capacity, 1), 0, 1)
    q2 = (2 * pi / length) ** 2 * level[1:]
    return -4*pi / length**3 * np.sum(degeneracy[1:] * filling[1:] / q2)


def box_limit(n, nu, length=40.0):
    """Remove the 1/length error caused by the omitted q=0 term."""
    return 2 * box_shift(n, nu, 2 * length) - box_shift(n, nu, length)


box = {(n, nu): box_limit(n, nu) for n, nu in [(1, 1), (4, 1), (1, 2), (1, 6)]}
box_error = max(abs(v / bottom_shift(*key) - 1) for key, v in box.items())
# Tolerances reflect the discrete shells of the finite boxes.
assert box_error < 0.01
slope_n = np.log(box[4, 1] / box[1, 1]) / np.log(4)
slope_nu = np.log(box[1, 6] / box[1, 1]) / np.log(6)
assert abs(slope_n - 1/3) < 0.01 and abs(slope_nu + 1/3) < 0.01

# ---- Real-space exchange integrals, with kF = 1 ----
r_test = 2.7
rho_direct = quad(lambda k: k * np.sin(k*r_test) / r_test, 0, 1)[0] / (2*pi**2)
rho_closed = (np.sin(r_test) - r_test*np.cos(r_test)) / (2*pi**2*r_test**3)
assert abs(rho_direct - rho_closed) < 1e-12
real_space = -(2/pi) * float(mp.quadosc(
    lambda t: (mp.sin(t) - t*mp.cos(t)) / t**2, [0, mp.inf], omega=1))
assert abs(real_space - bottom_shift(1 / (3*pi**2), 1)) < 1e-7
t = np.linspace(1e-3, 4000, 400001)
hole = (np.sin(t) - t*np.cos(t)) / t**2
for x in (0.5, 1.0, 2.0):
    assert abs(simpson(hole * np.sin(x*t) / (x*t), x=t) - shape(x)) < 1e-5
rho = hole / (2*pi**2*t)
energy_per_electron = -0.5 * 6*pi**2 * 4*pi * simpson(t * rho**2, x=t)
assert abs(energy_per_electron + 3/(4*pi)) < 1e-5

# ---- The minimum stays at the valley centre ----
j = np.arange(1, 400)
for x in (0.3, 0.8):
    assert abs(1 - np.sum(x**(2.0*j) / (4*j*j - 1)) - shape(x)) < 1e-10
for x in (1.3, 3.0):
    assert abs(np.sum(x**(-2.0*j) / (4*j*j - 1)) - shape(x)) < 1e-10
samples = np.array([shape(x) for x in np.linspace(0.01, 5, 500)])
assert np.all(np.diff(samples) < 0)

# ---- Example: heavily doped n-type silicon, rough typical parameters ----
n_cm, nu, eps = 1e20, 6, 11.7
m_long, m_trans, lattice_nm, valley_position = 0.92, 0.19, 0.543, 0.85
mass = (m_long * m_trans**2) ** (1/3)
n = n_cm * BOHR_CM**3
kf = fermi_k(n, nu)
shift = bottom_shift(n, nu, eps)
ef = kf**2 / (2*mass)
ef_two = fermi_k(n, 2)**2 / (2*mass)
a_star = eps / mass
rs = (3 / (4*pi*n)) ** (1/3) / a_star

# Temperature: Fermi function in place of the sharp Fermi sphere.
k_grid = np.linspace(0, 8*kf, 40001)


def thermal_shift(temperature):
    kt = KELVIN * temperature

    def occupation(mu):
        return expit((mu - k_grid**2 / (2*mass)) / kt)

    def excess(mu):
        return nu/pi**2 * trapezoid(k_grid**2*occupation(mu), k_grid)/n - 1
    mu = brentq(excess, -20*kt - ef, 3*ef + 20*kt)
    return -2/(pi*eps) * trapezoid(occupation(mu), k_grid)


assert abs(thermal_shift(10) / shift - 1) < 1e-3
warm = thermal_shift(300)

# Ellipsoidal valley with the same volume as the Fermi sphere.
axis_t = kf * (m_trans/m_long) ** (1/6)
axis_l = kf * (m_long/m_trans) ** (1/3)
ecc = np.sqrt(1 - (axis_t/axis_l)**2)
aniso = axis_t * np.arcsin(ecc) / (ecc*kf)
aniso_direct = axis_t**2 * axis_l / kf * quad(
    lambda u: 1 / (axis_t**2*(1-u*u) + axis_l**2*u*u), 0, 1)[0]
assert abs(aniso - aniso_direct) < 1e-9

# Intervalley exchange: point-like valleys, unit overlap, shortest wave vector.
unit_q = 2*pi / (lattice_nm / BOHR_NM)
valleys = valley_position * np.vstack([np.eye(3), -np.eye(3)])
grid = np.array(np.meshgrid(*[range(-3, 4)]*3)).reshape(3, -1).T
parity = grid % 2
recip = grid[np.all(parity == parity[:, :1], axis=1)]
distances = np.array([np.min(np.linalg.norm(v - valleys[0] + recip, axis=1))
                      for v in valleys[1:]]) * unit_q
intervalley = -np.sum(4*pi * n/(2*nu) / (eps*distances**2))

# Static Thomas-Fermi screening, screened exchange and Coulomb hole.


def density(mu):
    return nu * (2*mass*mu)**1.5 / (3*pi**2)


step = 1e-4 * ef
kappa = np.sqrt(4*pi/eps * (density(ef+step) - density(ef-step)) / (2*step))
screen_ratio = 4*nu / (pi*a_star*kf)
assert abs(kappa**2/kf**2 / screen_ratio - 1) < 1e-6
screened = -2/(pi*eps) * (kf - kappa*np.arctan(kf/kappa))
screened_direct = -2/(pi*eps) * quad(lambda k: k*k/(k*k+kappa**2), 0, kf)[0]
assert abs(screened/screened_direct - 1) < 1e-8
coulomb_hole = -kappa / (2*eps)
hole_direct = radial(lambda q: -kappa**2/(pi*eps*(q*q+kappa**2)), kappa)
assert abs(coulomb_hole/hole_direct - 1) < 1e-8
static_total = screened + coulomb_hole
kf_cross = 4*nu / (pi*a_star)
n_cross = nu * kf_cross**3 / (3*pi**2) / BOHR_CM**3

# Random screened donors, second-order shift of the k = 0 state.
donor = -4*pi*n*mass / (eps**2*kappa**3)
donor_direct = -n * radial(lambda k: (1/(2*pi**2)) * 2*mass
                           * (4*pi/(eps*(k*k+kappa**2)))**2, kappa)
assert abs(donor/donor_direct - 1) < 1e-8


def mev(energy):
    return f"{energy*HARTREE_MEV:.2f} meV"


print("TESTS OF THE FORMULA")
print(f"box sums: largest relative error = {100*box_error:.3f} %")
print(f"box sums: exponent of density = {slope_n:.4f}")
print(f"box sums: exponent of valley number = {slope_nu:.4f}")
print(f"real-space shift at kF=1, eps=1 = {real_space:.6f} hartree")
print(f"exchange energy per electron at kF=1 = {energy_per_electron:.6f} hartree")
print("EXAMPLE: n-type silicon, rough typical parameters")
print(f"electron density = {n_cm:.1e} cm^-3")
print(f"valley number = {nu}; dielectric constant = {eps}")
print(f"longitudinal, transverse mass = {m_long}, {m_trans} electron masses")
print(f"density-of-states mass per valley = {mass:.4f} electron masses")
print(f"density in atomic units = {n:.4e} bohr^-3")
print(f"Fermi wave number = {kf:.5f} bohr^-1 = {kf/BOHR_NM:.4f} nm^-1")
print(f"exchange shift of minimum = {shift:.6f} hartree = {mev(shift)}")
print(f"exchange shift at Fermi surface = {mev(shift*shape(1))}")
print(f"exchange energy per electron = {mev(energy_per_electron*kf/eps)}")
print(f"Fermi energy, six valleys = {mev(ef)}")
for dens in (1e19, 1e20, 8e20):
    value = bottom_shift(dens*BOHR_CM**3, nu, eps)
    print(f"shift at {dens:.0e} cm^-3, six valleys = {mev(value)}")
for valleys_filled in (4, 2, 1):
    value = bottom_shift(n, valleys_filled, eps)
    print(f"shift at 1e20 cm^-3, valley number {valleys_filled} = {mev(value)}")
print(f"ratio of shifts, two to six valleys = {bottom_shift(n, 2)/bottom_shift(n, 6):.4f}")
print(f"Fermi energy, two valleys = {mev(ef_two)}")
print("NEGLECTED EFFECTS, same density, six valleys")
print(f"thermal energy at 300 K = {mev(300*KELVIN)}")
print(f"bare exchange shift at 300 K = {mev(warm)}, ratio {warm/shift:.4f}")
print(f"ellipsoidal-valley factor = {aniso:.4f}, shift = {mev(aniso*shift)}")
print(f"lattice constant = {lattice_nm} nm; valley position = {valley_position} x 2pi/a")
print(f"shortest intervalley wave vectors = {distances.min()/BOHR_NM:.2f}, "
      f"{distances.max()/BOHR_NM:.2f} nm^-1")
print(f"intervalley exchange, host eps = {mev(intervalley)}")
print(f"intervalley exchange, eps = 1 = {mev(intervalley*eps)}")
print(f"effective Bohr radius = {a_star*BOHR_NM:.3f} nm; r_s = {rs:.3f}")
print(f"screening wave number = {kappa/BOHR_NM:.4f} nm^-1")
print(f"(screening / Fermi wave number)^2 = {screen_ratio:.3f}")
print(f"density where the two are equal (parabolic extrapolation) = {n_cross:.2e} cm^-3")
print(f"statically screened exchange = {mev(screened)}")
print(f"static Coulomb hole = {mev(coulomb_hole)}")
print(f"static screened exchange plus Coulomb hole = {mev(static_total)}")
print(f"static total minus bare exchange (not a reliable correlation shift) = {mev(static_total-shift)}")
print(f"random-donor second-order shift = {mev(donor)}")
print("all assertions hold")
```

Output:

```
TESTS OF THE FORMULA
box sums: largest relative error = 0.001 %
box sums: exponent of density = 0.3333
box sums: exponent of valley number = -0.3333
real-space shift at kF=1, eps=1 = -0.636620 hartree
exchange energy per electron at kF=1 = -0.238732 hartree
EXAMPLE: n-type silicon, rough typical parameters
electron density = 1.0e+20 cm^-3
valley number = 6; dielectric constant = 11.7
longitudinal, transverse mass = 0.92, 0.19 electron masses
density-of-states mass per valley = 0.3214 electron masses
density in atomic units = 1.4818e-05 bohr^-3
Fermi wave number = 0.04182 bohr^-1 = 0.7902 nm^-1
exchange shift of minimum = -0.002275 hartree = -61.92 meV
exchange shift at Fermi surface = -30.96 meV
exchange energy per electron = -23.22 meV
Fermi energy, six valleys = 74.02 meV
shift at 1e+19 cm^-3, six valleys = -28.74 meV
shift at 1e+20 cm^-3, six valleys = -61.92 meV
shift at 8e+20 cm^-3, six valleys = -123.83 meV
shift at 1e20 cm^-3, valley number 4 = -70.88 meV
shift at 1e20 cm^-3, valley number 2 = -89.30 meV
shift at 1e20 cm^-3, valley number 1 = -112.51 meV
ratio of shifts, two to six valleys = 1.4422
Fermi energy, two valleys = 153.96 meV
NEGLECTED EFFECTS, same density, six valleys
thermal energy at 300 K = 25.85 meV
bare exchange shift at 300 K = -54.32 meV, ratio 0.8773
ellipsoidal-valley factor = 0.9486, shift = -58.73 meV
lattice constant = 0.543 nm; valley position = 0.85 x 2pi/a
shortest intervalley wave vectors = 3.47, 11.83 nm^-1
intervalley exchange, host eps = -1.44 meV
intervalley exchange, eps = 1 = -16.82 meV
effective Bohr radius = 1.926 nm; r_s = 0.694
screening wave number = 1.7704 nm^-1
(screening / Fermi wave number)^2 = 5.019
density where the two are equal (parabolic extrapolation) = 1.26e+22 cm^-3
statically screened exchange = -3.68 meV
static Coulomb hole = -108.94 meV
static screened exchange plus Coulomb hole = -112.62 meV
static total minus bare exchange (not a reliable correlation shift) = -50.71 meV
random-donor second-order shift = -14.47 meV
all assertions hold
```
